# Peak nonlinearity of a double Schottky barrier with fixed interface charge: a numerical check

```python
"""
Result under test: thermionic current over a double Schottky barrier with a
FIXED interface charge has the exponent
    alpha = d ln J / d ln V = (u/2) coth(u/2) - u^2/(8 b),
    u = qV/kT,  b = phi0/kT,
whose maximum for b >> 1 is phi0/(2kT), reached at qV = 2 phi0.
Symbols: phi0 zero-bias band bending (eV), V voltage over one boundary (V),
N donor density (uniform and equal in both grains), Q0 interface electrons per area, xL and xR depletion widths,
phiL and phiR band bendings on the emitting and collecting sides,
zeta depth of the Fermi level below the band edge in the neutral grain.
SI units inside, except energies in eV.  The parameters are rough round values
in the regime of a ceramic zinc-oxide varistor.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

q, hbar, h_planck = sc.e, sc.hbar, sc.h
T = 300.0
kT = sc.k * T / q
phi0 = 0.8
N = 1e23
eps_r = 8.5
eps = eps_r * sc.epsilon_0
mass_ratio = 0.3
mass = mass_ratio * sc.m_e
mobility = 100e-4
grain = 10e-6
gap = 3.3
heat_capacity = 3e6

b = phi0 / kT
Q0 = np.sqrt(8 * eps * N * phi0 / q)
Nc = 2 * (2 * np.pi * mass * sc.k * T / h_planck**2) ** 1.5
zeta = kT * np.log(Nc / N)
richardson = 4 * np.pi * q * mass * sc.k**2 / h_planck**3


# ---------- derived formulas ----------
def barrier_law(volt, start=phi0):
    return start * (1 - volt / (4 * start)) ** 2


def current_law(volt, barrier=None):
    barrier = barrier_law(volt) if barrier is None else barrier
    return (richardson * T**2 * np.exp(-(barrier + zeta) / kT)
            * -np.expm1(-volt / kT))


def alpha_law(volt):
    u = volt / kT
    return (u / 2) / np.tanh(u / 2) - u**2 / (8 * b)


def degeneracy_loss(volt):
    """Leading fractional current loss from Fermi-Dirac occupation at fixed zeta."""
    return np.exp(-(barrier_law(volt) + zeta) / kT) / 4


# ---------- independent road: charge balance and momentum integral ----------
def widths(volt):
    total = Q0 / N
    xL = brentq(lambda x: q * N / (2 * eps) * ((total - x)**2 - x**2) - volt,
                0, total, xtol=1e-22, rtol=1e-14)
    return xL, total - xL


def bendings(volt):
    xL, xR = widths(volt)
    return q * N * xL**2 / (2 * eps), q * N * xR**2 / (2 * eps)


nodes, weights = np.polynomial.legendre.leggauss(64)


def one_way_current(top):
    """Flux of Fermi-Dirac electrons whose normal energy exceeds top."""
    s0 = np.sqrt(top / kT)
    s1 = np.sqrt(s0**2 + 40)
    s = s0 + (s1 - s0) * (nodes + 1) / 2
    t = 6.5 * (nodes + 1) / 2
    ws, wt = weights * (s1 - s0) / 2, weights * 6.5 / 2
    occupation = 1 / (np.exp(s[:, None]**2 + t[None, :]**2 + zeta / kT) + 1)
    integral = (ws * s) @ occupation @ (wt * t)
    scale = (2 * mass * sc.k * T) ** 2 / mass
    return q * 2 / h_planck**3 * scale * 2 * np.pi * integral


def current_numeric(volt):
    phiL, phiR = bendings(volt)
    return one_way_current(phiL) - one_way_current(phiR)


def exponent_numeric(volt, step=1e-3):
    up, down = volt * (1 + step), volt * (1 - step)
    return np.log(current_numeric(up) / current_numeric(down)) / np.log(up / down)


# the loss term matters only where the barrier top nears the Fermi level
for volt in (0.02, 0.1, 0.8, 1.6, 2.2):
    loss = degeneracy_loss(volt)
    assert abs(current_numeric(volt) / current_law(volt) - (1 - loss)) < 1e-5
    assert abs(exponent_numeric(volt) - alpha_law(volt) * (1 - loss)) < 1e-3
measured_loss = 1 - current_numeric(2.2) / current_law(2.2)

best = minimize_scalar(lambda v: -exponent_numeric(v), bounds=(0.5, 2.8),
                       method="bounded", options={"xatol": 1e-6})
peak_V, peak_alpha = best.x, -best.fun
assert abs(peak_alpha - b / 2) < 5e-3
assert abs(peak_V - 2 * phi0) < 5e-3


# ---------- full Poisson-Boltzmann solution on a grid ----------
def poisson_barrier(volt, sheet):
    """Height of the interface above the left band edge, electron tails kept."""
    half, dx = 1000, 0.25e-9
    x = np.arange(-half, half + 1) * dx
    bulk = np.where(x > 0, -volt, 0.0)
    shift = eps * volt / (q * sheet)
    edge = sheet / (2 * N) + np.where(x > 0, shift, -shift)
    phi = bulk + q * N / (2 * eps) * np.clip(edge - np.abs(x), 0, None) ** 2
    donors = q * N / eps * dx**2
    source = np.zeros(len(x) - 2)
    source[half - 1] = q * sheet / eps * dx
    band = np.ones((3, len(x) - 2))
    for _ in range(100):
        tail = np.exp(np.minimum(-(phi - bulk)[1:-1] / kT, 50))
        residual = (phi[2:] - 2 * phi[1:-1] + phi[:-2]
                    - donors * (1 - tail) + source)
        band[1] = -2 - donors * tail / kT
        change = solve_banded((1, 1), band, -residual)
        phi[1:-1] += change
        if np.max(np.abs(change)) < 1e-9:
            return phi[half]
    raise RuntimeError("Poisson iteration did not converge")


poisson_rows = []
for volt in (0.0, 0.8, 1.6, 2.0):
    height = poisson_barrier(volt, Q0)
    poisson_rows.append((volt, height, barrier_law(volt) + kT))
    assert abs(height - barrier_law(volt) - kT) < 5e-4

# same actual zero-bias barrier phi0, tails included
Q_tail = np.sqrt(8 * eps * N * (phi0 - kT) / q)
assert abs(poisson_barrier(0.0, Q_tail) - phi0) < 5e-4


def alpha_poisson(volt, dv=0.02):
    slope = (poisson_barrier(volt + dv, Q_tail)
             - poisson_barrier(volt - dv, Q_tail)) / (2 * dv)
    return -volt * slope / kT + (volt / kT) / np.expm1(volt / kT)


tail_volts = np.arange(1.40, 1.71, 0.02)
tail_alphas = np.array([alpha_poisson(v) for v in tail_volts])
tail_peak = tail_alphas.max()
tail_V = tail_volts[tail_alphas.argmax()]
assert 0 < tail_alphas.argmax() < len(tail_volts) - 1
assert abs(tail_peak - (phi0 - kT) / (2 * kT)) < 0.03


# ---------- threshold for an interior maximum ----------
def exponent_scan(ratio):
    u = np.linspace(0.05, 4 * ratio, 400)
    def log_current(z):
        return -ratio * (1 - z / (4 * ratio))**2 + np.log(-np.expm1(-z))
    s = 1e-4
    return (log_current(u * np.exp(s)) - log_current(u * np.exp(-s))) / (2 * s)


scan_peaks = {}
for ratio in (1.4, 1.6, 10.0):
    scan = exponent_scan(ratio)
    scan_peaks[ratio] = scan.max()
    rising = np.diff(scan) > 0
    turns = np.count_nonzero(rising[1:] != rising[:-1])
    if ratio < 1.5:
        assert scan.max() < 1 and not rising.any()
    else:
        assert scan.max() > 1.003 and rising[0] and turns == 1


# ---------- neglected: quantum transmission ----------
def quantum_factor(volt, dx):
    """Current with the exact 1D transmission over the classical current."""
    xL, xR = widths(volt)
    phiL, phiR = bendings(volt)
    x = np.arange(-100e-9, 200e-9, dx)
    U = np.where(x <= 0, phiL * np.clip(1 + x / xL, 0, None)**2,
                 phiR * np.clip(1 - x / xR, 0, None)**2 - volt)
    E = np.arange(0.02, phiL + 0.35, 0.001)
    c = 2 * mass * q * dx**2 / hbar**2
    kR, kL = np.arccos(1 - c * (E + volt) / 2), np.arccos(1 - c * E / 2)
    later, now = np.exp(1j * kR), np.ones(len(E), complex)
    for level in U[::-1]:
        later, now = now, (2 + c * (level - E)) * now - later
    incoming = (later - now * np.exp(-1j * kL)) / (2j * np.sin(kL))
    through = np.sin(kR) / (np.sin(kL) * np.abs(incoming)**2)
    assert through.max() < 1 + 1e-6
    return trapezoid(through * np.exp((phiL - E) / kT), E) / kT


Vp = 2 * phi0
quantum = quantum_factor(Vp, 0.05e-9)
quantum_shift = abs(quantum_factor(Vp, 0.1e-9) / quantum - 1)
assert quantum_shift < 0.01
lo, hi = 0.95 * Vp, 1.05 * Vp
quantum_dalpha = (np.log(quantum_factor(hi, 0.05e-9)
                         / quantum_factor(lo, 0.05e-9)) / np.log(hi / lo))


# ---------- neglected: drift-diffusion towards and away from the top ----------
def diffusion_factor(volt):
    length = 0.0
    for phi, width in zip(bendings(volt), widths(volt)):
        z = np.linspace(0, 1, 20001)
        length += width * trapezoid(np.exp(-phi * (1 - (1 - z)**2) / kT), z)
    diffusion_speed = mobility * kT / length
    emission_speed = np.sqrt(sc.k * T / (2 * np.pi * mass))
    return 1 / (1 + emission_speed / diffusion_speed)


diffusion = diffusion_factor(Vp)
diffusion_dalpha = (np.log(diffusion_factor(hi) / diffusion_factor(lo))
                    / np.log(hi / lo))

# ---------- neglected: series resistance of the grain ----------
area_resistance = grain / (q * N * mobility)
V_scan = np.linspace(0.3, 2.6, 2301)
J_scan = current_law(V_scan)
V_total = V_scan + J_scan * area_resistance
series_alpha = np.gradient(np.log(J_scan), np.log(V_total))
series_index = series_alpha.argmax()


# ---------- neglected: interface states that fill under bias ----------
def filling_barrier(volt, density, cap):
    """States follow the Fermi level of the emitting grain."""
    def mismatch(p):
        sheet = min(Q0 + density * (phi0 - p), cap)
        full = phi0 * (sheet / Q0)**2
        return p - full * max(0.0, 1 - volt / (4 * full))**2
    return brentq(mismatch, 0, phi0, xtol=1e-14)


def filling_peak(density, cap):
    volts = np.linspace(0.3, 6.5, 1241)
    barriers = np.array([filling_barrier(v, density, cap) for v in volts])
    alphas = np.gradient(np.log(current_law(volts, barriers)), np.log(volts))
    return alphas.max(), volts[alphas.argmax()]


state_density = 1e16
uniform_alpha, uniform_V = filling_peak(state_density, np.inf)
cap_ratio = 1.2
capped_alpha, capped_V = filling_peak(1e19, cap_ratio * Q0)
assert abs(capped_alpha / (b / 2 * cap_ratio**2) - 1) < 0.01


# ---------- neglected: degeneracy of the neutral grain ----------
def filling(eta):
    return 2 / np.sqrt(np.pi) * quad(
        lambda y: 2 * y**2 / (1 + np.exp(y**2 - eta)), 0, 8)[0]


eta = brentq(lambda e: filling(e) - N / Nc, -12, 2)
fermi_shift = kT * (eta - np.log(N / Nc))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("kT", kT, "eV", ".5f")
show("zero-bias barrier phi0", phi0, "eV")
show("donor density", N * 1e-6, "cm^-3")
show("relative permittivity", eps_r)
show("effective mass / electron mass", mass_ratio)
show("mobility", mobility * 1e4, "cm2/Vs")
show("grain size", grain * 1e6, "um")
show("b = phi0/kT", b, "", ".3f")
show("interface charge Q0", Q0 * 1e-4, "electrons/cm2")
show("Fermi depth zeta", zeta, "eV")
show("Richardson constant", richardson * 1e-4, "A/(cm2 K2)")
show("width per side at V=0", widths(0)[0] * 1e9, "nm")
show("widths at peak: left", widths(Vp)[0] * 1e9, "nm")
show("widths at peak: right", widths(Vp)[1] * 1e9, "nm")
for name, width in zip(("left", "right"), widths(Vp)):
    show(f"interface field at peak, {name}", q * N * width / eps * 1e-8, "MV/cm")
print("V (V) | phiL (eV) | J (A/cm2) | alpha")
for volt in (0.1, 0.4, 0.8, 1.2, 1.6, 2.0, 2.4):
    print(f"{volt:.1f} | {barrier_law(volt):.4f} | "
          f"{current_law(volt) * 1e-4:.3e} | {alpha_law(volt):.2f}")
show("Fermi-Dirac current loss at 2.2 V, fixed zeta", measured_loss, "", ".2e")
show("phi0/(2kT)", b / 2, "", ".3f")
show("numerical peak alpha", peak_alpha, "", ".3f")
show("numerical peak voltage", peak_V, "V", ".4f")
print("Poisson-Boltzmann: V (V) | barrier (eV) | law + kT (eV)")
for row in poisson_rows:
    print("{:.1f} | {:.4f} | {:.4f}".format(*row))
show("peak alpha with electron tails", tail_peak, "", ".3f")
show("(phi0-kT)/(2kT)", (b - 1) / 2, "", ".3f")
show("peak voltage with tails (0.02 V grid)", tail_V, "V", ".2f")
for ratio, value in scan_peaks.items():
    show(f"largest alpha on scan, b={ratio}", value, "", ".5f")
show("quantum/classical current at peak", quantum, "", ".3f")
show("relative shift on grid halving", quantum_shift, "", ".1e")
show("alpha change, quantum transmission", quantum_dalpha, "", ".3f")
show("current factor, drift-diffusion", diffusion, "", ".3f")
show("alpha change, drift-diffusion", diffusion_dalpha, "", ".3f")
show("grain voltage drop at V=1.6 V", current_law(Vp) * area_resistance, "V")
show("peak alpha with grain resistance", series_alpha[series_index], "", ".2f")
show("total voltage at that peak", V_total[series_index], "V", ".3f")
show("uniform state density", state_density * 1e-4, "/(eV cm2)")
print(f"its peak alpha: {uniform_alpha:.2f} at {uniform_V:.2f} V")
print(f"pinned, then Qmax/Q0={cap_ratio}: alpha {capped_alpha:.2f}"
      f" at {capped_V:.2f} V")
show("degeneracy shift of Fermi level", fermi_shift * 1e3, "meV", ".3f")
show("arrival energy at peak", bendings(Vp)[1], "eV")
show("arrival energy at V=4phi0/q", 4 * phi0, "eV")
show("band gap, rough", gap, "eV")
show("heat capacity, rough", heat_capacity * 1e-6, "J/(cm3 K)")
show("adiabatic heating at peak",
     current_law(Vp) * Vp / (grain * heat_capacity) * 1e-3, "K/ms")
show("phi0/(2kT) at 400 K", phi0 * q / (2 * sc.k * 400), "", ".2f")
print("checks complete")
```

Printed output:

```
temperature: 300 K
kT: 0.02585 eV
zero-bias barrier phi0: 0.8 eV
donor density: 1e+17 cm^-3
relative permittivity: 8.5
effective mass / electron mass: 0.3
mobility: 100 cm2/Vs
grain size: 10 um
b = phi0/kT: 30.945
interface charge Q0: 1.734e+12 electrons/cm2
Fermi depth zeta: 0.09615 eV
Richardson constant: 36.05 A/(cm2 K2)
width per side at V=0: 86.69 nm
widths at peak: left: 43.35 nm
widths at peak: right: 130 nm
interface field at peak, left: 0.09228 MV/cm
interface field at peak, right: 0.2768 MV/cm
V (V) | phiL (eV) | J (A/cm2) | alpha
0.1 | 0.7508 | 1.880e-08 | 1.96
0.4 | 0.6125 | 4.040e-06 | 6.77
0.8 | 0.4500 | 2.169e-03 | 11.60
1.2 | 0.3125 | 4.427e-01 | 14.51
1.6 | 0.2000 | 3.436e+01 | 15.47
2.0 | 0.1125 | 1.014e+03 | 14.51
2.4 | 0.0500 | 1.138e+04 | 11.60
Fermi-Dirac current loss at 2.2 V, fixed zeta: 2.95e-04
phi0/(2kT): 15.473
numerical peak alpha: 15.473
numerical peak voltage: 1.6000 V
Poisson-Boltzmann: V (V) | barrier (eV) | law + kT (eV)
0.0 | 0.8259 | 0.8259
0.8 | 0.4759 | 0.4759
1.6 | 0.2258 | 0.2259
2.0 | 0.1383 | 0.1384
peak alpha with electron tails: 14.974
(phi0-kT)/(2kT): 14.973
peak voltage with tails (0.02 V grid): 1.56 V
largest alpha on scan, b=1.4: 0.99999
largest alpha on scan, b=1.6: 1.00511
largest alpha on scan, b=10.0: 4.99999
quantum/classical current at peak: 1.613
relative shift on grid halving: 2.5e-04
alpha change, quantum transmission: -0.355
current factor, drift-diffusion: 0.569
alpha change, drift-diffusion: -0.367
grain voltage drop at V=1.6 V: 0.02145 V
peak alpha with grain resistance: 14.85
total voltage at that peak: 1.362 V
uniform state density: 1e+12 /(eV cm2)
its peak alpha: 15.09 at 4.04 V
pinned, then Qmax/Q0=1.2: alpha 22.28 at 2.30 V
degeneracy shift of Fermi level: 0.222 meV
arrival energy at peak: 1.8 eV
arrival energy at V=4phi0/q: 3.2 eV
band gap, rough: 3.3 eV
heat capacity, rough: 3 J/(cm3 K)
adiabatic heating at peak: 18.33 K/ms
phi0/(2kT) at 400 K: 11.60
checks complete
```
